# Estimating the 4H/6H SiC conduction-band offset from vanadium acceptor levels

**A level that ignores its host**

Imagine an impurity orbital so compact that it has no coupling to the crystal around it. Put one such impurity in each of two joined semiconductors and suppose that its energy $\varepsilon$ is the same on both sides. The impurity is then a fixed mark on a common energy scale. If the conduction edge lies 0.97 eV above the mark on one side and 0.65 eV above it on the other, the two edges differ by 0.32 eV.

The Langer-Heinrich rule uses the deep levels of transition metals as such marks. For any quantity $X$ let $\Delta X = X(\mathrm{4H})-X(\mathrm{6H})$, and let $E_a=E_c-\varepsilon$ be the depth of the vanadium acceptor level below the conduction edge $E_c$. With the given depths,

$$\Delta E_c \approx \Delta E_a = 0.97-0.65 = 0.32\ \text{eV}\quad(5.13\times10^{-20}\ \text{J}),$$

with the 4H edge higher. The valence edge is $E_v=E_c-E_g$. The 4H gap is larger by roughly 0.24 eV, so

$$\Delta E_v=\Delta E_c-\Delta E_g\approx 0.32-0.24=0.08\ \text{eV}.$$

Both edges would be higher in 4H. With these inputs the junction is staggered: electrons have lower energy in 6H and holes have lower energy in 4H.

**What has been assumed**

The acceptor level $\varepsilon(0/-)$ is the total energy of the negative centre minus that of the neutral centre, each with its own relaxed surroundings. Vanadium on a silicon site has one 3d electron when neutral and two when negative. From $E_c=E_a+\varepsilon$ in each polytype, subtraction gives the identity

$$\Delta E_c=\Delta E_a+\delta,\qquad \delta=\varepsilon(\mathrm{4H})-\varepsilon(\mathrm{6H}).$$

The rule consists of setting $\delta=0$. This is an empirical approximation, and depths measured in separate crystals cannot establish it. If every energy in one crystal, including that of the impurity, is raised by $u$, its depth $E_a$ stays the same while the offset changes by $u$. The rule supplies the missing information by asserting that nature joins the two materials with their impurity levels in line. The two polytypes have the same tetrahedral Si-C bonding and differ in stacking, which makes a similar site energy plausible but does not prove it.

**How far a level follows a band edge**

A real d orbital does couple to its host. Take one orbital of energy $\varepsilon_d$ with real couplings $V_k$ to host states of energy $\varepsilon_k$. This one-electron model leaves out lattice relaxation and the repulsion between d electrons. If the bound state has amplitude $a$ on the orbital and $b_k$ on host state $k$, the Schrödinger equation reads

$$E a=\varepsilon_d a+\sum_k V_k b_k,\qquad E b_k=\varepsilon_k b_k+V_k a.$$

The second equation gives $b_k=V_k a/(E-\varepsilon_k)$. Inserting this in the first and dividing by $a$ gives

$$E=\varepsilon_d+\sum_k\frac{V_k^2}{E-\varepsilon_k}.$$

States below the level push it up and states above push it down. Now change $\varepsilon_d$ and the $\varepsilon_k$ slightly, with the couplings held fixed:

$$dE=d\varepsilon_d-\sum_k\frac{V_k^2}{(E-\varepsilon_k)^2}\,(dE-d\varepsilon_k).$$

Collecting the terms in $dE$ on the left,

$$dE\left[1+\sum_k\frac{V_k^2}{(E-\varepsilon_k)^2}\right]=d\varepsilon_d+\sum_k\frac{V_k^2}{(E-\varepsilon_k)^2}\,d\varepsilon_k.$$

Normalization, $a^2+\sum_k b_k^2=1$, shows that the bracket equals $1/a^2$. With $Z=a^2$ and $w_k=b_k^2$,

$$dE=Z\,d\varepsilon_d+\sum_k w_k\,d\varepsilon_k,\qquad Z+\sum_k w_k=1.$$

The level moves with each ingredient in proportion to its weight on that ingredient. If all ingredients move by $u$, so does the level, as the rigid shift above requires.

To go from one host to the other, let the host energies change along a path $\lambda$ from 0 to 1, with $\varepsilon_d$ fixed. Then

$$\delta=\int_0^1\sum_k w_k(\lambda)\,\frac{d\varepsilon_k}{d\lambda}\,d\lambda .$$

In this model $\delta$ is small when the states that move carry little of the impurity wave function. Should $\varepsilon_d$ itself differ between the hosts by a small amount $\eta$, then $\delta$ gains a further $Z\eta$ to first order, with $Z$ taken in the second host.

Define the follow fraction $f=\delta/\Delta E_c$. The identity becomes $\Delta E_a=(1-f)\Delta E_c$, so

$$\Delta E_c=\frac{\Delta E_a}{1-f}.$$

For $f=0$ this is the rule. In the opposite limit, $f\to1$, the level is tied to its own band edge and has the same depth in both crystals. The rule would then report zero offset whatever the true one is. Hydrogen-like shallow donors come close to this case and cannot serve as marks. Their depth is set by the band mass: for masses of 0.4 and 0.7 and a permittivity of 9.7 it is 58 meV in 4H and 101 meV in 6H, so the rule would report about $-0.04$ eV whatever the true offset is.

**A model with a known offset**

Round parameters show the sizes; they are not a calculation of vanadium. The first host has a gap of 3.0 eV between two bands, each 8.0 eV wide, and the coupling strength $V_k^2$ per unit energy has a semi-elliptic shape across each band. The second host has its conduction edge raised by 0.30 eV and its valence edge by 0.06 eV. At a distance $x$ inside either band the shift is reduced by the factor $(1-x/1.5\ \text{eV})^2$, and it vanishes beyond 1.5 eV. The coupling $V$ is defined by $\sum_k V_k^2=V^2$ for each band. In each case $\varepsilon_d$ is chosen to put the level at the stated depth in the first host, and is then held fixed.

| $V$ (eV) | first depth (eV) | $Z$ in first host | $\delta$ (meV) | $f$ | rule gives (eV) |
|---|---|---|---|---|---|
| 1.0 | 0.65 | 0.865 | 6.4 | 0.021 | 0.294 |
| 2.0 | 0.65 | 0.616 | 18.6 | 0.062 | 0.281 |
| 2.0 | 0.05 | 0.263 | 88.9 | 0.296 | 0.211 |

The shifts come from diagonalizing the model in both hosts, and the integral over the weights reproduces them.

In the second row the host carries a weight $1-0.616=0.384$, yet the level follows by 6% of the edge shift. About 60% of that host weight sits on states that move by less than 0.03 eV. A deep level can therefore be a good mark without being purely atomic, provided that the host shifts are confined near the band edges and that $\varepsilon_d$ stays fixed, as this model assumes. The second condition matters: if $\varepsilon_d$ is allowed to rise with the d occupation through a mean-field repulsion of 3 to 10 eV per electron, $f$ in this row grows to between about 0.12 and 0.27 when one or two electrons in the gap level are counted in the occupation, and stays near 0.07 when only the d weight in the valence band is counted. The repulsion ties the level to the host as a whole: if all host states rise uniformly by 0.30 eV, $f$ is 0.37 without repulsion and 0.59 or 0.78 for 3 or 10 eV (two spins in the valence band, one electron in the level). Such pinning to an average host energy, rather than a fixed atomic energy, is the explanation usually offered for the rule in real crystals; whether an interface lines up that average is outside this model. The split of the coupling matters too: the same total $V^2$ given to the valence band alone or to the conduction band alone yields 0.005 or 0.10. With the fade-out range raised to 3 or 6 eV, $f$ in this row becomes 0.107 or 0.162, and with both bands shifted rigidly it is 0.29.

In the third row the rule misses about 30% of the offset. This level does not stay shallow: its depth grows from 0.05 to $0.05+0.211=0.261$ eV, and $f$ is an average over that path. The local rate of following is 0.45 at the start and about 0.2 at the end. Even at the first depth the level is far from the limit $f\to1$, and the deepening lowers the average further.

If vanadium followed the edge as in the second row, the estimate would become $0.32/(1-0.062)=0.341$ eV. The model gives no reason to adopt that value for vanadium. The correction of 0.02 eV belongs to the chosen fade-out range: it is 0.04 eV for a range of 3 eV and 0.13 eV for rigid band shifts. The error allowance below does not include it.

**What a thermal measurement supplies**

Suppose that the depths come from the temperature dependence of electron emission. Let $\sigma$ be the capture cross-section, $v$ the thermal speed, $N_c$ the effective density of band states, and $G=H-TS$ the free energy of ionization, with level degeneracies included in $S$. In equilibrium, for a non-degenerate electron density $n$ and level occupation $p$, emission balances capture:

$$e_n\,p=\sigma v n(1-p).$$

Here $n=N_c e^{-(E_c-E_F)/kT}$ and $(1-p)/p=e^{(\varepsilon-E_F)/kT}$. In the product the Fermi energy $E_F$ cancels, and with $G=E_c-\varepsilon$

$$e_n=\sigma vN_c\,e^{S/k}e^{-H/kT}.$$

For a single parabolic band $v\propto T^{1/2}$ and $N_c\propto T^{3/2}$, so the prefactor varies as $T^2$. Let capture also require a barrier $B$, so that $\sigma\propto e^{-B/kT}$. With $\beta=1/kT$ and constant $H$, $S$ and $B$,

$$\ln e_n=\text{const}-2\ln\beta-\beta(H+B),\qquad -\frac{d\ln e_n}{d\beta}=H+B+2kT.$$

Dividing $e_n$ by $T^2$ removes the last term for such a band. The real bands depart from it: a model double well of 5 meV along the c axis of 6H gives $vN_c\propto T^{p}$ with $p\approx1.75$ for a quartic shape and 1.79 to 1.85 for a two-band shape, which leaves $-5$ to $-8$ meV in the slope, and a second 4H band 0.12 eV higher, with equal weight, adds about 8 meV. For a cross-section of $10^{-16}$ cm² and rough density-of-states masses of 0.4 (4H) and 0.7 (6H) electron masses in each of three valleys, with $S=B=0$, an emission rate of 100 per second occurs at 540 K for the 4H level and at 366 K for the 6H level. Leaving out the division would add 0.093 and 0.063 eV to the two depths, and so 0.030 eV to the offset. With six valleys for 6H, the count usually given, its temperature is 355 K and this error is 0.032 eV. These temperatures use $v=\sqrt{3kT/m}$ and depend on the assumed cross-section: for $10^{-14}$ or $10^{-18}$ cm² the 4H value is about 450 or 670 K, and the error ranges from 0.025 to 0.040 eV. A difference in $B$ between the polytypes enters the offset in full.

The slope contains no $S$, whereas the line-up at temperature $T$ involves $H-TS$. An entropy difference of one $k$ between the polytypes changes the offset by 0.026 eV at 300 K. In practice $H$ and $S$ also vary with temperature, and the two depths are read at different temperatures. If each depth shrank with heating as much as the whole gap does, rough gap data would put the resulting error in the 300 K offset near 0.03 eV. The error has a definite sign: it makes the estimate too large. Removing it would give $\Delta E_c\approx0.29$ eV and $\Delta E_v\approx0.05$ eV, and would lower the chance of a positive valence offset quoted below from 0.86 to 0.76. The error allowance below does not include this term.

**The electric field**

The centre is neutral after emission, so the departing electron feels no Coulomb attraction whose barrier a field could lower. It can, however, be lifted thermally to an energy $x$ below the edge and tunnel through the remaining triangular barrier. For field $F$ and tunnelling mass $m$, the semiclassical exponent is

$$\frac{2}{\hbar}\int_0^{x/qF}\!\sqrt{2m(x-qFz)}\,dz=\frac{4\sqrt{2m}\,x^{3/2}}{3q\hbar F}.$$

In a field strong enough to make the gain much greater than 1, the most favourable $x$ dominates the emission. The gain in $\ln e_n$ is then $x/kT$ minus this exponent. Setting its derivative to zero gives $1/kT=2\sqrt{2mx}/(q\hbar F)$, hence

$$x^*=\frac{(q\hbar F)^2}{8m(kT)^2}.$$

At this point the exponent equals $\tfrac23x^*/kT$, which leaves a gain of $x^*/(3kT)$. As $x^*\propto\beta^2$, the gain varies as $\beta^3$, and the slope $-d\ln e_n/d\beta$ falls by $x^*$.

A uniformly doped depletion layer has the peak field $F=\sqrt{2qNU/\epsilon}$, where $N$ is the doping, $U$ the total voltage drop and $\epsilon$ the permittivity. For $N=10^{16}$ cm⁻³, $U=10$ V and a rough relative permittivity of 9.7, also used below, it is 0.193 MV/cm. With c-axis masses of roughly 0.3 and 2.0 electron masses, $x^*$ is 5.5 meV in 4H and 1.8 meV in 6H at the two emission temperatures. These are upper values, since most emitting centres lie at weaker field; averaged over the centres refilled by a pulse from 10 to 2 V they fall to about a quarter. Both values lie far below $kT$ (47 and 32 meV), so the gain $x^*/(3kT)$ is far below 1; a gain of 3 would need 1.7 MV/cm in 4H and 2.4 MV/cm in 6H, close to the breakdown field of SiC. There $x^*$ is 0.42 and 0.28 eV, and in 6H the decay constant under the barrier, 0.39 Å⁻¹, exceeds $\pi/c=0.21$ Å⁻¹, so a parabolic mass no longer applies. At 0.193 MV/cm no single $x$ dominates, so the derivation above does not cover this case, and the answer depends on how the centre couples to the band. For a parabolic band and a point coupling independent of energy, the thermal weight of the band states at the centre is multiplied in a uniform field by exactly $e^{x^*/3kT}$ at any field strength, and the slope again falls by $x^*$, that is by 5.5 and 1.8 meV. A cruder one-dimensional estimate, which adds the tunnelling terms for all $x$ to the zero-field rate, gives about 36 and 18 meV instead. Neither treats the lattice motion of a real deep centre. The depths used above are therefore taken to be zero-field values, approached by measuring at several fields and extrapolating to zero. The extrapolation depends on the field law assumed: if the cruder estimate held, a fit in $F^2$ over voltage drops of 2 to 10 V would leave 15 meV (4H) and 8 meV (6H) of the lowering in place.

**Comparison with the real junction**

The doping, voltage and masses are rough values for junction measurements on SiC. The weakest assumption is that the two quoted levels belong to equivalent sites. The 4H polytype has two inequivalent silicon sites and 6H has three, and any difference in site energy passes directly into the offset. I allow 0.05 eV for this, 0.03 eV for each level and 0.026 eV for entropy. These are chosen allowances, treated as independent:

$$\sqrt{2(0.03)^2+(0.05)^2+(0.026)^2}\approx0.07\ \text{eV}.$$

The estimate is therefore $\Delta E_c=0.32\pm0.07$ eV, provided that the rule has no larger common error. The offset is 4.5 times its allowance, so its sign is secure on these terms. The valence offset is not: with a further 0.02 eV for the gap difference it is $0.08\pm0.07$ eV. For normally distributed errors the chance that it is positive is 0.86. If $\Delta E_c$ lay between 0 and 0.24 eV, the junction would be nested, with both carriers lower in energy in 6H. Reported vanadium depths differ among methods by more than the 0.03 eV allowed here. A 6H depth of 0.71 or 0.75 eV would give $\Delta E_c=0.26$ or 0.22 eV and $\Delta E_v=+0.02$ or $-0.02$ eV, so the type of junction is not settled by this estimate.

For electrons passing from 6H into 4H over a flat, non-degenerate barrier at 300 K, the Boltzmann factor is $e^{-\Delta E_c/kT}=4.2\times10^{-6}$. One allowance of 0.07 eV changes it by a factor of 15, so the estimate suits a band diagram better than a prediction of current.

Real interfaces are also not flat. For an interface normal to the c axis, a polarization step of roughly 0.5 µC/cm², if unscreened and dropped entirely on one side, gives 0.58 MV/cm, or 0.058 eV per nanometre. This bends the bands without changing the step at the interface, but a probe that averages uniformly over the first nanometre would register a shift of half the change across it, 0.029 eV. Strain is a smaller matter: $10^{-3}$ times a deformation potential of 10 eV is 0.010 eV.

## Numbers as computed

```
Level depth 4H, 6H: 0.97, 0.65 eV
Rule: conduction offset Ec(4H)-Ec(6H) = 0.32 eV
  the same in joule = 5.13e-20 J
Gap difference (rough input) = 0.24 eV
Valence offset Ev(4H)-Ev(6H) = 0.08 eV
Model: gap 3.0 eV, each band 8.0 eV wide
Model: edge shifts Ec 0.30, Ev 0.06 eV
Model: shifts fade out 1.5 eV inside each band
Coupling 1.0 eV, depth 0.65 eV: d weight 0.865
  delta 6.4 meV, follow fraction f 0.021, rule gives 0.294 eV
Coupling 2.0 eV, depth 0.65 eV: d weight 0.616
  delta 18.6 meV, follow fraction f 0.062, rule gives 0.281 eV
Coupling 2.0 eV, depth 0.05 eV: d weight 0.263
  delta 88.9 meV, follow fraction f 0.296, rule gives 0.211 eV
Offset if V followed as the deep 2.0 eV case = 0.341 eV
Capture cross-section 1e-16 cm2, doping 1e+16 cm-3, bias 10 V
Peak depletion field = 0.193 MV/cm
4H: masses (DOS, c axis) 0.4, 0.3 m0; 100 /s emission at 540 K
  slope excess without T^2 division = 0.093 eV
  slope lowered by tunnelling = 5.5 meV
6H: masses (DOS, c axis) 0.7, 2.0 m0; 100 /s emission at 366 K
  slope excess without T^2 division = 0.063 eV
  slope lowered by tunnelling = 1.8 meV
Offset error if T^2 division is omitted = 0.030 eV
Entropy difference of one k at 300 K = 0.026 eV
Strain 1e-03 times 10 eV = 0.010 eV
Polarization step 0.5 uC/cm2: field 0.58 MV/cm
  potential energy change per nm = 0.058 eV
Allowances: each level 0.03, site 0.05, gap difference 0.02 eV
Combined allowance: conduction 0.07, valence 0.07 eV
Conduction offset / allowance = 4.5
Chance that valence offset is positive = 0.86
exp(-offset/kT) at 300 K = 4.2e-06
  factor from one allowance = 15
```
